# Graphene 2D Peak Area Versus Doping and the Electron-Phonon Scattering Rate: a program that tests the result

```python
"""Graphene 2D Raman peak: area A = C/gamma^2, gamma = gamma_ep + f*|E_F|.
Thus A^(-1/2) is linear in |E_F| and gamma_ep = f * intercept / slope.
gamma : half-width of a carrier energy (scattering rate = 2 gamma / hbar)
f     : carrier-carrier half-width per unit Fermi energy, from RPA screening
alpha : e^2/(4 pi eps0 kappa hbar v), the Coulomb coupling constant
In carrier-scattering functions energies are in units of E_F, wavevectors
in units of k_F.  In the Raman amplitude hbar*v = 1 and energies are in eV.
The simulated areas come from quadrature of the amplitude in which electron
and hole emit one phonon each, not from the inverse-square law.
"""
import numpy as np
from scipy import constants as const


def gauss(n, low=0.0, high=1.0):
    x, weight = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, weight * (high - low) / 2


def polarization(y, w):
    """Closed form at real frequency w > 0, unit E_F/(hbar v)^2."""
    a, b = (2 + w) / y, (2 - w) / y
    K = y**2 / (4 * np.pi * np.sqrt(np.maximum(abs(y**2 - w**2), 1e-30)))

    def g(x):
        x = np.maximum(x, 1.0)
        return x * np.sqrt(x**2 - 1) - np.arccosh(x)

    def c(x):
        x = np.clip(x, -1.0, 1.0)
        return x * np.sqrt(1 - x**2) - np.arccos(x)

    below = -2 / np.pi + K * (c(a) + c(b)) - 1j * K * (g(a) - g(b))
    above = -2 / np.pi + K * (g(a) - g(abs(b))) + 1j * K * c(b)
    return np.where(w < y, below, above)


def polarization_by_sum(y, w):
    """Sum over states at w + i*eta, extrapolated to eta = 0."""
    k, wk = gauss(200)
    k = k[:, None]
    nphi = 1500
    phi = (np.arange(nphi) + 0.5) * 2 * np.pi / nphi
    kp = np.sqrt(k**2 + y**2 + 2 * k * y * np.cos(phi))
    cosine = (k + y * np.cos(phi)) / kp
    h = 0.002
    mu = np.arange(0, 18, h)[:, None]
    wmu = np.full(len(mu), h)
    wmu[0] /= 2
    nu = (np.arange(16) + 0.5) * 2 * np.pi / 16
    k1 = y / 2 * (np.cosh(mu) + np.cos(nu))
    k2 = y / 2 * (np.cosh(mu) - np.cos(nu))
    interband = (y**2 - (k1 - k2)**2) / (4 * k1 * k2)
    values = []
    for eta in (0.12, 0.06, 0.03):
        z = w + 1j * eta
        doped = 0
        for freq in (z, -z):
            for band in (1, -1):
                doped = doped + (1 + band * cosine) / 2 / (freq + k - band * kp)
        doped = np.sum(wk[:, None] * k * doped) * 2 * np.pi / nphi
        total = k1 + k2
        vacuum = -k1 * k2 * interband * 2 * total / (total**2 - z**2)
        vacuum = np.sum(wmu[:, None] * vacuum) * 2 * np.pi / 16
        values.append((doped + vacuum) / np.pi**2)
    r1 = 2 * values[1] - values[0]
    r2 = 2 * values[2] - values[1]
    return (4 * r2 - r1) / 3


def loss(alpha, y, w):
    epsilon = 1 - 2 * np.pi * alpha / y * polarization(y, w)
    return (-1 / epsilon).imag


def linear_coefficient(alpha):
    """f: limit of carrier energy much larger than E_F."""
    u, wu = gauss(240)
    t, wt = gauss(240)
    y = (u / (1 - u))[:, None]
    phimax = np.arccos(np.clip(1 - 2 / y, 0, 1))
    integrand = loss(alpha, y, y * np.cos(phimax * t)) * phimax
    return alpha / np.pi * np.sum((wu / (1 - u)**2)[:, None] * wt * integrand)


def intraband_width(alpha, e, kmin):
    """Half-width/E_F at carrier energy e*E_F; kmin=1 electron, 0 hole."""
    u, wu = gauss(240, 0, (e + 1) / (e + 2))
    t, wt = gauss(240)
    y = (u / (1 - u))[:, None]
    klow = np.maximum(abs(e - y), kmin)
    khigh = np.minimum(e, e - y + 2)
    start = np.arccos(np.clip((e**2 + y**2 - klow**2) / (2 * e * y), -1, 1))
    stop = np.arccos(np.clip((e**2 + y**2 - khigh**2) / (2 * e * y), -1, 1))
    phi = start + (stop - start) * t
    kp = np.sqrt((e - y)**2 + 4 * e * y * np.sin(phi / 2)**2)
    overlap = (1 + (e**2 + kp**2 - y**2) / (2 * e * kp)) / 2
    integrand = loss(alpha, y, e - kp) * overlap * (stop - start)
    return alpha / np.pi * np.sum((wu / (1 - u)**2)[:, None] * wt * integrand)


def recombination_width(alpha, e):
    """Half-width/E_F of a hole filled by an electron of the Fermi sea."""
    k, wk = gauss(100)
    theta, wtheta = gauss(100, 0, np.pi)
    k = k[:, None]
    y = np.sqrt(e**2 + k**2 - 2 * e * k * np.cos(theta))
    integrand = k * loss(alpha, y, e + k) / y * (1 - np.cos(theta)) / 2
    return alpha / np.pi * np.sum(wk[:, None] * wtheta * integrand)


laser_nm = 514.5
E_L = const.h * const.c / (laser_nm * 1e-9) / const.e
phonon = 0.165
q_peak = E_L - phonon


def peak_area(g1, g2, one_carrier=False):
    """Direct quadrature of the two-phonon amplitude and its square."""
    width = g1 + g2
    h = 0.5 * 2 * min(g1, g2) / E_L
    mu = np.arange(0, 5, h)[:, None]
    wmu = np.full(len(mu), h)
    wmu[0] /= 2
    n = int(np.ceil(np.pi / h))
    nu = np.linspace(0, np.pi, n + 1)
    wnu = np.full(n + 1, 2 * np.pi / n)
    wnu[[0, -1]] /= 2
    limit = np.arctan(1.0 / width)
    area = 0.0
    for psi, wpsi in zip(*gauss(24, -limit, limit)):
        q = q_peak + width * np.tan(psi)
        s, d = q * np.cosh(mu), q * np.cos(nu)
        D1 = E_L - s - d + 2j * g1
        D3 = E_L - 2 * phonon - s + d + 2j * g2
        D2 = (D1 + D3) / 2
        if one_carrier:
            D3 = D1 - 2 * phonon
        # k*k' times the backscattering factor equals q^2 sin(nu)^2 / 4
        vertex = wnu * q**2 * np.sin(nu)**2 / 4
        amplitude = wmu @ ((1 / (D1 * D2 * D3)) @ vertex)
        area += wpsi * width / np.cos(psi)**2 * q * abs(amplitude)**2
    return area


# Polarization: closed form against sum over states
pol_error = 0.0
for y, w in ((0.8, 0.3), (1.5, 1.0), (3.5, 0.7), (3.0, 3.8)):
    difference = abs(polarization(y, w) - polarization_by_sum(y, w))
    pol_error = max(pol_error, float(difference))
assert pol_error < 5e-3      # residual of extrapolation in eta

# Carrier scattering: linear law against finite-energy kinematics
velocity, kappa = 1.0e6, 2.5
alpha_vacuum = const.e**2 / (4 * np.pi * const.epsilon_0 * const.hbar * velocity)
alpha = alpha_vacuum / kappa
f = linear_coefficient(alpha)
far_electron = intraband_width(alpha, 400.0, 1.0)
far_hole = (intraband_width(alpha, 400.0, 0.0)
            + recombination_width(alpha, 400.0))
assert abs(far_electron / f - 1) < 0.02    # corrections of order E_F/energy
assert abs(far_hole / f - 1) < 0.02

# Peak area: prefactor and power law, linear extrapolation in gamma
C = np.pi**4 * E_L * (E_L - 2 * phonon) / 64
scaled_20 = peak_area(0.02, 0.02) * 0.02**2 / C
scaled_10 = peak_area(0.01, 0.01) * 0.01**2 / C
scaled_0 = 2 * scaled_10 - scaled_20
assert abs(scaled_0 - 1) < 0.04            # remaining second-order terms
area_mean = peak_area(0.04, 0.04)
mean_ratio = peak_area(0.035, 0.045) / area_mean
assert abs(mean_ratio - 1) < 0.03
one_carrier_ratio = peak_area(0.04, 0.04, True) / area_mean
assert one_carrier_ratio < 0.1

# Simulated measurement
gamma_ep = 0.025
fermi = np.array([0.05, 0.10, 0.20, 0.30, 0.40])
carrier_energy = q_peak / 2
gee_full = []
recombination = []
for E_F in fermi:
    e = carrier_energy / E_F
    rec = recombination_width(alpha, e)
    pair = (intraband_width(alpha, e, 1.0) + intraband_width(alpha, e, 0.0) + rec)
    gee_full.append(E_F * pair / 2)
    recombination.append(E_F * rec / 2)
gee_full = np.array(gee_full)


def simulated_root(gee):
    areas = np.array([peak_area(gamma_ep + g, gamma_ep + g) for g in gee])
    areas /= areas[0]
    return areas, areas**-0.5


area_1, root_1 = simulated_root(f * fermi)
area_2, root_2 = simulated_root(gee_full)
slope_1, intercept_1 = np.polyfit(fermi, root_1, 1)
slope_2, intercept_2 = np.polyfit(fermi, root_2, 1)
slope_3, intercept_3 = np.polyfit(gee_full, root_2, 1)
result_1 = f * intercept_1 / slope_1
result_2 = f * intercept_2 / slope_2
result_3 = intercept_3 / slope_3
residual_1 = np.max(abs(intercept_1 + slope_1 * fermi - root_1) / root_1)
residual_2 = np.max(abs(intercept_2 + slope_2 * fermi - root_2) / root_2)
assert residual_1 < 0.01
# finite gamma/E_L gives a bias of order ten percent in the fitted width
assert abs(result_1 / gamma_ep - 1) < 0.25
assert abs(result_3 / gamma_ep - 1) < 0.25

hbar_eV = const.hbar / const.e
kT = const.k * 300 / const.e
print(f"laser wavelength {laser_nm:.1f} nm, photon energy {E_L:.4f} eV")
print(f"phonon energy {phonon:.3f} eV, mean carrier energy {carrier_energy:.4f} eV")
print(f"velocity {velocity:.2e} m/s, kappa {kappa:.1f}, alpha {alpha:.4f}")
print(f"polarization, largest difference from sum: {pol_error:.1e}")
print(f"linear coefficient f = {f:.5f}")
print(f"finite-energy width/E_F at energy 400 E_F: electron {far_electron:.5f}")
print(f"finite-energy width/E_F at energy 400 E_F: hole {far_hole:.5f}")
for other in (1.0, 5.0):
    print(f"f for kappa {other:.1f}: {linear_coefficient(alpha_vacuum/other):.5f}")
print(f"area prefactor C = {C:.4f} eV^2 (model units)")
print(f"A gamma^2/C at gamma 20 meV: {scaled_20:.4f}")
print(f"A gamma^2/C at gamma 10 meV: {scaled_10:.4f}")
print(f"A gamma^2/C extrapolated to zero gamma: {scaled_0:.4f}")
print(f"area for widths 35 and 45 meV over area for 40 meV: {mean_ratio:.4f}")
print(f"one-carrier process alone, area ratio at 40 meV: {one_carrier_ratio:.4f}")
print(f"input gamma_ep = {gamma_ep*1e3:.1f} meV")
print("set 1 (linear gamma_ee): E_F eV, gamma_ee meV, area, area^(-1/2)")
for row in zip(fermi, 1e3 * f * fermi, area_1, root_1):
    print("  %.2f  %.3f  %.4f  %.4f" % row)
print(f"set 1 intercept {intercept_1:.4f}, slope {slope_1:.4f} per eV")
print(f"set 1 largest relative residual {100*residual_1:.3f} %")
print(f"set 1 recovered gamma_ep = {result_1*1e3:.2f} meV")
print(f"set 1 bias {100*(result_1/gamma_ep-1):.1f} %")
print("set 2 (finite energy): E_F eV, gamma_ee meV, area, area^(-1/2)")
for row in zip(fermi, 1e3 * gee_full, area_2, root_2):
    print("  %.2f  %.3f  %.4f  %.4f" % row)
print(f"set 2 intercept {intercept_2:.4f}, slope {slope_2:.4f} per eV")
print(f"set 2 largest relative residual {100*residual_2:.3f} %")
print(f"set 2 recovered gamma_ep, straight line in E_F = {result_2*1e3:.2f} meV")
print(f"set 2 bias {100*(result_2/gamma_ep-1):.1f} %")
print(f"set 2 recovered gamma_ep, line in gamma_ee = {result_3*1e3:.2f} meV")
print(f"hole recombination part of gamma_ee at 0.40 eV: {recombination[-1]*1e3:.3f} meV")
for label, value in (("input", gamma_ep), ("set 1", result_1), ("set 2", result_2)):
    print(f"{label}: rate {2*value/hbar_eV*1e-12:.2f} 1/ps, "
          f"lifetime {hbar_eV/(2*value)*1e15:.2f} fs")
for E_F in (0.0, 0.05, 0.10):
    effective = 2 * kT * np.log(2 * np.cosh(E_F / (2 * kT)))
    print(f"300 K screening energy at chemical potential {E_F:.2f} eV: {effective:.4f} eV")
margin = E_L / 2 - phonon - fermi[-1]
assert margin > 10 * kT
print(f"margin to Pauli blocking at 0.40 eV: {margin:.3f} eV")
print("all assertions hold")
```

Printed output:

```
laser wavelength 514.5 nm, photon energy 2.4098 eV
phonon energy 0.165 eV, mean carrier energy 1.1224 eV
velocity 1.00e+06 m/s, kappa 2.5, alpha 0.8751
polarization, largest difference from sum: 3.1e-04
linear coefficient f = 0.08410
finite-energy width/E_F at energy 400 E_F: electron 0.08374
finite-energy width/E_F at energy 400 E_F: hole 0.08375
f for kappa 1.0: 0.10547
f for kappa 5.0: 0.06215
area prefactor C = 7.6282 eV^2 (model units)
A gamma^2/C at gamma 20 meV: 0.9338
A gamma^2/C at gamma 10 meV: 0.9658
A gamma^2/C extrapolated to zero gamma: 0.9978
area for widths 35 and 45 meV over area for 40 meV: 1.0000
one-carrier process alone, area ratio at 40 meV: 0.0094
input gamma_ep = 25.0 meV
set 1 (linear gamma_ee): E_F eV, gamma_ee meV, area, area^(-1/2)
  0.05  4.205  1.0000  1.0000
  0.10  8.410  0.7537  1.1519
  0.20  16.821  0.4682  1.4615
  0.30  25.231  0.3159  1.7792
  0.40  33.641  0.2257  2.1049
set 1 intercept 0.8369, slope 3.1553 per eV
set 1 largest relative residual 0.537 %
set 1 recovered gamma_ep = 22.31 meV
set 1 bias -10.8 %
set 2 (finite energy): E_F eV, gamma_ee meV, area, area^(-1/2)
  0.05  3.919  1.0000  1.0000
  0.10  7.351  0.7902  1.1249
  0.20  13.045  0.5609  1.3352
  0.30  17.459  0.4440  1.5007
  0.40  20.792  0.3777  1.6272
set 2 intercept 0.9408, slope 1.7943 per eV
set 2 largest relative residual 3.052 %
set 2 recovered gamma_ep, straight line in E_F = 44.10 meV
set 2 bias 76.4 %
set 2 recovered gamma_ep, line in gamma_ee = 22.94 meV
hole recombination part of gamma_ee at 0.40 eV: 3.906 meV
input: rate 75.96 1/ps, lifetime 13.16 fs
set 1: rate 67.78 1/ps, lifetime 14.75 fs
set 2: rate 133.99 1/ps, lifetime 7.46 fs
300 K screening energy at chemical potential 0.00 eV: 0.0358 eV
300 K screening energy at chemical potential 0.05 eV: 0.0570 eV
300 K screening energy at chemical potential 0.10 eV: 0.1011 eV
margin to Pauli blocking at 0.40 eV: 0.640 eV
all assertions hold
```
